# Interface charge and the effective work function of a bevelled oxide stack, part 2

A gate work function is extracted from capacitors with hafnia of one fixed thickness on a bevelled silicon dioxide. The flat-band voltage $V_{FB}$ is plotted against total equivalent oxide thickness $x$. The effective work function $W_{\rm eff}$ is the intercept at $x=0$ plus the silicon work function $W_s$. The question is what fixed charge adds to it.

The algebra is in atomic units, with electron charge $-1$ and permittivities relative to vacuum. The coordinate $z$ runs from the gate surface, $z=0$, towards the silicon, and $\phi$ is the electrostatic potential. At flat band the field in the silicon vanishes.

The hafnia has thickness $t_h$, permittivity $\kappa_h$ and equivalent thickness $x_h=\kappa_ot_h/\kappa_h$. The oxide has thickness $t$ and permittivity $\kappa_o$, and $x=x_h+t$. Positive charge densities $N_i$ and $N_s$ lie at the hafnia-oxide and oxide-silicon interfaces. The gate work function without their effect is $W_0$. With $\beta=4\pi/\kappa_o$,

$$V_{FB}=W_0-W_s-\beta(N_sx+N_ix_h),\qquad W_{\rm eff}=W_0-\beta N_ix_h. \tag{17}$$

The shift due to $N_i$ is

$$\boxed{\Delta W_{\rm eff}=-\frac{4\pi N_i}{\kappa_o}\,x_h.} \tag{13}$$

A general fixed charge $\rho(z)$ contributes $-4\pi\int\rho s\,dz$ to $V_{FB}$, where the weight $s(z)$ is the distance from the gate with each layer divided by its permittivity.

In a hafnia series, several bevels with different $t_h$, $W_{\rm eff}$ is plotted against $x_h$. For common $N_i$ and $W_0$ the slope is $-\beta N_i$ and the intercept $W_0$, which includes any fixed dipole.

The example has $\kappa_o=3.9$, $\kappa_h=20$, $t_h=3$ nm, $x_h=0.585$ nm, and oxides of 2, 4, 6 and 8 nm. The charges are $N_i=5\times10^{12}$ cm$^{-2}$ and $N_s=5\times10^{11}$ cm$^{-2}$, so $\beta N_i=0.2320$ V/nm and $\beta N_s=0.0232$ V/nm. The shift due to $N_i$ is $-0.1357$ eV. With $W_0=4.600$ eV, $V_{FB}$ is $-0.618$ V for the thinnest oxide and $-0.757$ V for the thickest.

The silicon is p-type, with acceptors taken as fully ionized, of density $N_A=10^{17}$ cm$^{-3}$, valence-band density of states $N_v=3\times10^{19}$ cm$^{-3}$, affinity $\chi=4.05$ eV and gap $E_g=1.12$ eV, at $T=300$ K:

$$W_s=\chi+E_g-k_BT\ln\frac{N_v}{N_A}=5.0225\ {\rm eV}. \tag{16}$$

### Charge throughout the hafnia

Let the hafnia contain a uniform density $n_h$ of positive charges. At depth $z$ the weight is $z/\kappa_h$, and the contribution to the voltage is

$$-4\pi n_h\int_0^{t_h}\frac{z}{\kappa_h}\,dz=-\frac{2\pi n_ht_h^2}{\kappa_h}=-\frac{\beta}{2}n_ht_hx_h. \tag{19}$$

The last step uses $t_h/\kappa_h=x_h/\kappa_o$. The layer contains $n_ht_h$ charges per area, and their mean distance from the gate is half the layer thickness, hence the factor one half. The shift is independent of $t$, so it too enters the intercept of one bevel. At fixed $n_h$ it grows as $t_h^2$ and bends the plot of $W_{\rm eff}$ against $x_h$.

For $n_h=10^{18}$ cm$^{-3}$ and 3 nm the shift is $-0.0041$ eV, 3% of the shift from $N_i$. Doubling the hafnia thickness multiplies it by four in the numerical solution, as (19) predicts.

### Charge throughout the oxide

A uniform density $n_o$ in the silicon dioxide acts differently, because the amount of charge changes along the bevel. At depth $u$ below the hafnia the weight is $(x_h+u)/\kappa_o$. The contribution is

$$-\beta n_o\int_0^t(x_h+u)\,du=-\beta n_o\left(x_ht+\frac{t^2}{2}\right).$$

Replacing $t$ by $x-x_h$ gives

$$x_ht+\frac{t^2}{2}=(x-x_h)\left(x_h+\frac{x-x_h}{2}\right)=\frac{x^2-x_h^2}{2}. \tag{20}$$

The plot is now a parabola. If $n_o$ is to be found from the data, its curvature must be fitted. A straight line forced through a parabola gives a false intercept. To see its size, write $x=\bar x+y$, where $\bar x$ is the mean of the data. Then $x^2=\bar x^2+2\bar xy+y^2$. For points placed symmetrically about $\bar x$, $y^2$ is uncorrelated with $y$, and the best line through $x^2$ is $\bar x^2+\langle y^2\rangle+2\bar xy$. At $x=0$, where $y=-\bar x$, it equals $\langle y^2\rangle-\bar x^2$. The false contribution to the intercept is therefore

$$\frac{\beta n_o}{2}\left(\bar x^2-\langle y^2\rangle+x_h^2\right). \tag{21}$$

Here $\bar x=5.585$ nm, and $y$ takes the values $-3,-1,1,3$ nm, so $\langle y^2\rangle=5$ nm$^2$. The bracket is 26.5 nm$^2$. For $n_o=10^{17}$ cm$^{-3}$ the fitted intercept rises by 0.0062 eV. The sign is opposite to that of positive charge at the hafnia interface.

### Charge that is not at the interface plane

If the sheet $N_i$ lies a distance $b$ inside the hafnia, its equivalent distance from the gate is $x_h-\kappa_ob/\kappa_h$. The intercept changes by $+\beta N_i\kappa_ob/\kappa_h$. With $b=0.25$ nm this is $0.2320\times3.9\times0.25/20=0.0113$ eV, or 8% of the shift.

If the sheet instead lies the same distance inside the oxide, its equivalent distance is $x_h+b$, and the intercept changes by $-\beta N_ib=-0.058$ eV. Displacement into the oxide matters more by the ratio $\kappa_h/\kappa_o$. The change does not depend on $t_h$ in either case, so in a hafnia series it is absorbed into the fitted $W_0$ and leaves $N_i$ unaffected.

### Charge that varies along the bevel

The derivation needs the same $N_i$ under every capacitor. Suppose that it varies linearly,

$$N_i(t)=N_i\left[1+f\frac{t-\bar t}{R}\right], \tag{22}$$

where $\bar t=5$ nm is the mean oxide thickness, $R=6$ nm its range, and $f$ the fractional change across the bevel. Since $t-\bar t=x-\bar x$, the charge term is

$$-\beta N_ix_h\left[1+f\frac{x-\bar x}{R}\right].$$

It is still linear in $x$. At $x=0$ it is $-\beta N_ix_h(1-f\bar x/R)$, so the intercept is wrong by

$$\delta W_{\rm eff}=\beta N_ix_h\,\frac{f\bar x}{R}. \tag{23}$$

For a 10% rise towards the thick end this is $0.1357\times0.10\times5.585/6=0.0126$ eV, 9% of the shift. The slope also changes, by $-0.1357\times0.10/6=-0.0023$ V/nm, which would be read as 10% more $N_s$. A good straight line thus does not exclude an interface charge that varies linearly along the bevel.

Interface charge can also vary along the bevel through exchange of electrons with the silicon, though not linearly. Consider an electron in an interface trap at the energy of the silicon conduction-band edge, facing an oxide barrier of height $U$. Inside the barrier its wave function obeys $\psi''=2mU\psi$, where $m$ is the effective mass, and it decays as $e^{-Kt}$ with $K=\sqrt{2mU}$. The escape probability per attempt is proportional to $|\psi|^2$, which gives the estimate

$$\tau\approx\tau_0e^{2Kt}. \tag{24}$$

With $U=3.1$ eV, $m=0.5$ and a rough attempt time $\tau_0=10^{-13}$ s, $\tau$ is about 0.01 s for 2 nm of oxide and of order $10^{31}$ s for 8 nm. Prefactors and the true barrier shape are left out. They do not remove the contrast, but they can move the thin-end time by orders of magnitude: with $\tau_0=10^{-10}$ s it would be about 10 s, comparable with a sweep. If the silicon is the only way out, traps that empty during a voltage sweep at the thin end may keep their electrons at the thick end. Positive charge would then be greater at the thin end, and the extracted $W_{\rm eff}$ would be too low. Since $\tau$ grows by a factor of about $3\times10^5$ per nm, the charge would change in a step rather than as in (22). A 10% excess at the 2 nm capacitor alone lowers the intercept by 0.015 eV and leaves points up to 0.005 V off the fitted line.

The gate is a second way out, and its distance is the same along the whole bevel. At flat band its Fermi level lies below the silicon conduction-band edge, by 0.35 eV for the thinnest oxide and 0.22 eV for the thickest, so an electron at that energy can leave in that direction. With a rough hafnia barrier of 1.5 eV and mass 0.2, the estimate (24) gives about $2\times10^{-6}$ s for 3 nm of hafnia. Near flat band such traps would empty under every capacitor, and the contrast would disappear. For traps at this energy the mechanism therefore matters only if the path to the gate is slow. In the same estimate the escape time reaches 1 s at about 5 nm of hafnia. Charge whose occupation does not change during the measurement is free of this difficulty.

### What the measured thickness contains

The counter-charge in accumulated silicon lies slightly below the surface. If this adds the same $\delta$ on every capacitor to the equivalent thickness inferred from capacitance, the plotted abscissa is $x_m=x+\delta$. Substituting $x=x_m-\delta$ in (17) raises the intercept by $\beta N_s\delta$. For $\delta=0.30$ nm this is $0.0232\times0.30=0.0070$ eV. It vanishes with $N_s$, because a horizontal displacement does not alter a horizontal line. At a fixed voltage beyond flat band, however, the accumulated layer is wider under thicker oxide, and $\delta$ grows along the bevel. If it grows in proportion to $x$, the abscissa is merely stretched: the slope changes, but the intercept does not. If $\delta=\delta_0+\gamma x$, the intercept rises by $\beta N_s\delta_0/(1+\gamma)$. An accumulation layer treated with Fermi-Dirac statistics for the holes, but without quantum confinement, has at 1 V beyond flat band $\delta$ from 0.25 to 0.53 nm along this bevel, with $\delta_0\approx0.13$ nm and $\gamma\approx0.05$, which gives about 0.003 eV.

The gate raises a larger question. A field $E_0$ at the gate surface penetrates as $E_0e^{z/\ell}$ for $z<0$ if the metal screens linearly with length $\ell$. The potential drop in the gate is the integral $E_0\ell$. With background permittivity one, the gate acts as an added vacuum layer of thickness $\ell$ and equivalent thickness $\kappa_o\ell$. Every fixed charge is farther from the gate charge by that amount. If the capacitance includes it too, so that $x_m=x+\kappa_o\ell$, then

$$W_{\rm eff}=W_0-\beta N_i(x_h+\kappa_o\ell). \tag{25}$$

For a rough $\ell=0.05$ nm the extra term is $-0.2320\times3.9\times0.05=-0.045$ eV, one third of the main shift. Such a thin layer matters because 0.05 nm at permittivity one is equivalent to 1 nm at permittivity 20. The linear estimate puts the screening charge inside the gate. If its centre lies outside the nominal metal surface, the correction has the opposite sign.

In the hafnia series this term is again constant. The slope still gives $N_i$, but the extrapolated work function is $W_0-\beta N_i\kappa_o\ell$. The proportionality in (13) thus refers to the equivalent distance between the charge and the centre of the gate's screening charge.

### Discrete charges

Real interface charges are points, and the silicon surface potential varies from place to place. Let $g(q)$ be the surface potential produced by a unit charge density of lateral wavevector $q$ at the hafnia interface. For independently placed charges the variances add, and

$$\langle\delta\phi^2\rangle=N_i\int_0^\infty\frac{q\,dq}{2\pi}\,g(q)^2. \tag{26}$$

In the insulators $\phi''=q^2\phi$. In the silicon, holes respond with charge density $N_A(e^{-\phi/k_BT}-1)\approx-N_A\phi/k_BT$, so that $\phi''=p^2\phi$ with $p^2=q^2+4\pi N_A/(\kappa_sk_BT)$, where $\kappa_s=11.7$. Let the surface potential be $g$. Continuity of $\phi$ and $\kappa\phi'$ at the silicon gives, at height $w$ above it in the oxide,

$$\phi=g\left[\cosh qw+r\sinh qw\right],\qquad r=\frac{\kappa_sp}{\kappa_oq}.$$

In the hafnia $\phi\propto\sinh qz$, which vanishes at the gate. The flux leaving the sheet on its two sides must add to $4\pi$:

$$\kappa_hq\coth(qt_h)\,g(\cosh qt+r\sinh qt)+\kappa_oq\,g(\sinh qt+r\cosh qt)=4\pi. \tag{27}$$

Solving for $g$ and integrating (26) gives root-mean-square variations due to $N_i$ of 0.022 eV for 2 nm of oxide and 0.006 eV for 8 nm. The charges $N_s$ are points too, and they lie at the silicon surface itself. Treated in the same way, they give about 0.03 eV for 2 nm of oxide and 0.04 eV for 8 nm at a depth of 1 nm in the silicon. At the surface itself the integral grows without limit, as the logarithm of the largest wavevector included, so ideal point charges in that plane have no finite variance there.

In this linear treatment the variations average to zero over the capacitor and do not move the intercept. Those from $N_s$ exceed the thermal energy, 0.026 eV, however, within about 1.5 nm of the surface for 2 nm of oxide and 2.8 nm for 8 nm, against a Debye length of about 13 nm. Near the surface the linear response of the holes is therefore only a rough guide along the whole bevel, and some shift of the intercept is not excluded.

### Temperature, fields and the width of a capacitor

The silicon work function must belong to the measurement temperature. With $N_v\propto T^{3/2}$ for a parabolic band and the gap held fixed, $W_s$ falls by 0.064 eV between 300 and 400 K. Adding the 300 K value to an intercept measured at 400 K would make $W_{\rm eff}$ too high by that amount in this model. In real silicon the gap also narrows, by about 0.03 eV over this range; if the electron affinity stays fixed, the error grows to about 0.09 eV.

At flat band the hafnia field has magnitude $4\pi(N_i+N_s)/\kappa_h=0.50$ MV/cm, and the oxide field is $4\pi N_s/\kappa_o=0.23$ MV/cm. A sweep 1 V further into accumulation on the thinnest stack adds at most 0.75 and 3.87 MV/cm, the values reached if the whole volt falls across the insulators and none of it in the silicon. The totals are then at most 1.25 and 4.10 MV/cm, below rough breakdown fields of 4 and 10 MV/cm.

If the 6 nm range of oxide is spread over 100 mm, a capacitor 0.1 mm wide spans 0.006 nm of thickness. Its flat-band voltage varies by 0.00014 V, which justifies treating each capacitor as one-dimensional for this purpose.

### Beside a real gate stack

The parameters are meant to resemble a capacitor of titanium nitride, hafnia, silicon dioxide and p-type silicon. A hafnia permittivity near 20 and a gate work function near 4.6 eV are reasonable rough values, though both depend on processing. An interface density of order $10^{12}$ to $10^{13}$ cm$^{-2}$ is a plausible range, and the charge may have either sign. The chosen $N_s$ is high for a well-annealed thermal oxide, where $10^{11}$ cm$^{-2}$ or less is a better rough figure; it was chosen to make the slope visible. If the transistor has less than 1 nm of oxide under the hafnia, it lies outside the 2 to 8 nm considered here, and using the extracted values there assumes that the charges and dipoles survive the thinning. Real stacks need not have a sharp, uniform sheet of charge. For the example, a 10% variation along the bevel moves the intercept by 0.013 eV, and a displacement of 0.25 nm moves it by 0.011 eV towards the gate or 0.058 eV towards the silicon. Correcting $W_{\rm eff}$ for another hafnia thickness, by rescaling only the part $-\beta N_ix_h$, is justified when a hafnia series shows the linear dependence and there is reason to take $N_i$ and $W_0$ as common to the series and to the transistor.

## Computed results

```
Permittivities SiO2, HfO2, Si: 3.9, 20.0, 11.7 (relative)
Hafnia thickness: 3.00 nm
Interface charge N_i: 5.00e+12 cm^-2
Silicon-side charge N_s: 5.00e+11 cm^-2
Gate work function W_0: 4.600 eV
Si affinity and gap: 4.05, 1.12 eV
Acceptors, valence states: 1.0e+17, 3.0e+19 cm^-3
Temperature: 300 K
Silicon work function: 5.0225 eV
Hafnia equivalent thickness: 0.5850 nm = 5.850 angstrom
Oxide 2.0 nm: total EOT 2.5850 nm, V_FB -0.61823 V
Oxide 4.0 nm: total EOT 4.5850 nm, V_FB -0.66463 V
Oxide 6.0 nm: total EOT 6.5850 nm, V_FB -0.71102 V
Oxide 8.0 nm: total EOT 8.5850 nm, V_FB -0.75742 V
Line slope: -0.02320 V/nm
W_eff without N_i: 4.6000 eV
W_eff with N_i: 4.4643 eV
Intercept shift from N_i: -0.1357 eV
Shift per hafnia EOT: -0.2320 eV/nm = -0.02320 eV/angstrom
W from intercept at zero SiO2: 4.4507 eV
W_eff, 2.4 nm layer with permittivity 16: 4.4643 eV
Hafnia 2.0 nm: EOT 0.390 nm, W_eff 4.5095 eV
Hafnia 3.0 nm: EOT 0.585 nm, W_eff 4.4643 eV
Hafnia 4.0 nm: EOT 0.780 nm, W_eff 4.4190 eV
Recovered N_i: 5.000e+12 cm^-2
Recovered W_0: 4.6000 eV
Test dipole: 2.0e+13 cm^-2, separation 0.20 nm
Dipole shifts for 2, 3, 4 nm hafnia: -0.1856, -0.1856, -0.1856 eV
Hafnia bulk 1.0e+18 cm^-3: shift -0.00407 eV
Bulk shift ratio on doubling hafnia: 4.000 (ratio)
Oxide bulk 1.0e+17 cm^-3: line-fit shift 0.00616 eV
N_i moved 0.25 nm into hafnia: change 0.01131 eV
N_i rising 10% of mean over bevel: change 0.01263 eV
Accumulation offset 0.30 nm EOT: change 0.00696 eV
Gate screening 0.05 nm (rough): change -0.0452 eV
Random-charge rms, 2 and 8 nm oxide: 0.0217, 0.0061 eV
Silicon work-function change, 300 to 400 K: -0.0640 eV
Bevel length and pad width: 100, 0.1 mm
V_FB spread across pad: 0.000139 V
Flat-band fields HfO2, SiO2: 0.498, 0.232 MV/cm
Added by 1 V on thinnest stack, HfO2, SiO2: 0.754, 3.868 MV/cm
Rough breakdown HfO2, SiO2: 4, 10 MV/cm
Tunnel barrier, mass: 3.1 eV, 0.5 electron masses
Rough attempt time: 1.0e-13 s
Trap times at 2 and 8 nm oxide: 1.20e-02, 2.09e+31 s
```
